# The angle of maximum sputtering yield in the Yamamura formula: verification in Python

```python
"""
Result under test: the relative sputtering yield
    S(theta) = cos(theta)**(-f) * exp(-Sigma*(1/cos(theta) - 1))
has its only maximum at cos(theta) = Sigma/f when f > Sigma > 0.
theta : angle of ion incidence from the surface normal (radians in code)
f, Sigma : dimensionless fit parameters; S = Y(theta)/Y(0)
The erosion rate along the normal at fixed beam flux varies as S*cos(theta).
"""
import numpy as np
import mpmath as mp
from scipy.optimize import minimize_scalar, brentq
from scipy.special import lambertw


def rel_yield(theta, f, sigma):
    c = np.cos(theta)
    return c**(-f) * np.exp(-sigma * (1 / c - 1))


def rel_rate(theta, f, sigma):
    return rel_yield(theta, f, sigma) * np.cos(theta)


def log_yield_mp(theta, f, sigma):
    c = mp.cos(theta)
    return mp.log(c**(-f) * mp.exp(-sigma * (1 / c - 1)))


grid = np.radians(np.linspace(0.0, 89.0, 891))


def search_peak(func, f, sigma):
    """Global search on a grid, then local refinement; no derivative used."""
    k = int(np.argmax(func(grid, f, sigma)))
    if k == 0:
        return 0.0
    assert k < len(grid) - 1
    res = minimize_scalar(lambda t: -func(t, f, sigma),
                          bounds=(grid[k - 1], grid[k + 1]),
                          method="bounded", options={"xatol": 1e-10})
    return res.x


# Position, height, slope and curvature for several parameter pairs.
# A search on function values locates a flat peak only to about 1e-8 to 1e-7.
mp.mp.dps = 30
worst = 0.0
pairs = [(2.0, 0.5), (1.6, 0.3), (3.0, 2.7), (1.2, 0.5), (0.8, 0.2)]
for f, sigma in pairs:
    found = search_peak(rel_yield, f, sigma)
    predicted = np.arccos(sigma / f)
    worst = max(worst, abs(found - predicted))
    assert abs(found - predicted) < 1e-6
    height = (f / sigma)**f * np.exp(-(f - sigma))
    assert abs(rel_yield(found, f, sigma) / height - 1) < 1e-10
    steps = np.sign(np.diff(rel_yield(grid, f, sigma)))
    assert np.count_nonzero(np.diff(steps)) == 1
    log_s = lambda t: log_yield_mp(t, f, sigma)
    for t in (0.3, 0.9, 1.3):
        slope = np.tan(t) * (f - sigma / np.cos(t))
        assert abs(float(mp.diff(log_s, t)) - slope) < 1e-8
    curv = float(mp.diff(log_s, predicted, 2))
    assert abs(curv / (-f * np.tan(predicted)**2) - 1) < 1e-7
    curv0 = float(mp.diff(lambda t: mp.exp(log_s(t)), 0, 2))
    assert abs(curv0 - (f - sigma)) < 1e-7

# Cases without an interior maximum.
for f, sigma in [(1.0, 1.0), (0.5, 1.0)]:
    assert np.all(np.diff(rel_yield(grid, f, sigma)) < 0)
assert np.all(np.diff(rel_yield(grid, 2.0, 0.0)) > 0)
assert rel_yield(np.radians(89.9999), 2.0, 0.0) > 1e10
small = 0.02
quartic = (1 - rel_yield(small, 1.0, 1.0)) / small**4
assert abs(quartic - 1 / 8) < 1e-3      # next term is of order small**2

# Erosion rate: oblique peak only if f > Sigma + 1.
for f, sigma in [(2.0, 0.5), (3.0, 1.2), (1.6, 0.3)]:
    assert abs(search_peak(rel_rate, f, sigma)
               - np.arccos(sigma / (f - 1))) < 1e-6
assert search_peak(rel_rate, 1.2, 0.5) == 0.0
assert search_peak(rel_yield, 1.2, 0.5) > 0.5

# Worked example.
f, sigma, y_normal = 2.0, 0.5, 1.5
peak = search_peak(rel_yield, f, sigma)
s_peak = rel_yield(peak, f, sigma)
rate_peak = search_peak(rel_rate, f, sigma)

back = brentq(lambda t: rel_yield(t, f, sigma) - 1, peak, np.radians(89.5))
s = sigma / f
x_back = -lambertw(-s * np.exp(-s), -1).real / s
assert abs(1 / np.cos(back) - x_back) < 1e-7

delta = np.radians(2.0)
below = rel_yield(peak - delta, f, sigma) / s_peak
above = rel_yield(peak + delta, f, sigma) / s_peak
estimate = np.exp(-0.5 * f * np.tan(peak)**2 * delta**2)
assert abs(below - estimate) < 0.01 and abs(above - estimate) < 0.01
grazing = rel_yield(np.radians(89.0), f, sigma)
assert grazing < 1e-6

print(f"f = {f:.1f}, Sigma = {sigma:.1f} (dimensionless)")
print(f"normal-incidence yield Y(0) = {y_normal:.2f} atoms/ion")
print(f"cos(theta) at searched yield peak = {np.cos(peak):.5f}")
print(f"Sigma/f = {sigma / f:.5f}")
print(f"yield peak angle = {np.degrees(peak):.2f} deg")
print(f"relative peak yield S_m = {s_peak:.4f}")
print(f"absolute peak yield = {y_normal * s_peak:.3f} atoms/ion")
print(f"f*tan^2(theta_m) = {f * np.tan(peak)**2:.3f} rad^-2")
print(f"S/S_m 2 deg below peak = {below:.4f}")
print(f"S/S_m 2 deg above peak = {above:.4f}")
print(f"S/S_m at 2 deg, quadratic estimate = {estimate:.4f}")
print(f"1/cos(theta) where S returns to 1 = {x_back:.4f}")
print(f"angle where S returns to 1 = {np.degrees(back):.2f} deg")
print(f"S at 89 deg = {grazing:.2e}")
print(f"erosion-rate peak angle = {np.degrees(rate_peak):.2f} deg")
print(f"relative peak rate = {rel_rate(rate_peak, f, sigma):.4f}")
print(f"S at rate peak = {rel_yield(rate_peak, f, sigma):.4f}")
print(f"relative rate at yield peak = {rel_rate(peak, f, sigma):.4f}")
print("theta (deg), S, S*cos(theta):")
for deg in (0, 30, 45, 60, 70, 75, 80, 85):
    t = np.radians(deg)
    print(f"  {deg:2d}  {rel_yield(t, f, sigma):.4f}"
          f"  {rel_rate(t, f, sigma):.4f}")
print(f"largest peak-angle error, {len(pairs)} pairs = {worst:.1e} rad")
print("verified")
```

It prints:

```
f = 2.0, Sigma = 0.5 (dimensionless)
normal-incidence yield Y(0) = 1.50 atoms/ion
cos(theta) at searched yield peak = 0.25000
Sigma/f = 0.25000
yield peak angle = 75.52 deg
relative peak yield S_m = 3.5701
absolute peak yield = 5.355 atoms/ion
f*tan^2(theta_m) = 30.000 rad^-2
S/S_m 2 deg below peak = 0.9848
S/S_m 2 deg above peak = 0.9779
S/S_m at 2 deg, quadratic estimate = 0.9819
1/cos(theta) where S returns to 1 = 10.3467
angle where S returns to 1 = 84.45 deg
S at 89 deg = 1.96e-09
erosion-rate peak angle = 60.00 deg
relative peak rate = 1.2131
S at rate peak = 2.4261
relative rate at yield peak = 0.8925
theta (deg), S, S*cos(theta):
   0  1.0000  1.0000
  30  1.2341  1.0688
  45  1.6259  1.1497
  60  2.4261  1.2131
  70  3.2670  1.1174
  75  3.5658  0.9229
  80  3.0712  0.5333
  85  0.7000  0.0610
largest peak-angle error, 5 pairs = 7.1e-09 rad
verified
```
